\section{What to monitor in a real-time run}

Someone setting up a real-time Kohn-Sham propagation must decide which quantity to watch as a sign that the time step is small enough, whether a symplectic integrator has anything to preserve, and whether the exchange-correlation potential may be swapped for a model potential without changing either answer. All three hang on whether the equation
\begin{equation}
i\,\dot c_j = H[n(t),t]\,c_j \label{tdks}
\end{equation}
is Hamilton's equation for some function of the real and imaginary parts of the orbital coefficients $c_j$. Hartree atomic units are used, the nuclei are clamped, and the orbitals are spin-restricted with fixed occupations $f_j>0$.

\section{One coefficient}

Take one basis function and one orbital with coefficient $c$ and occupation $f$. The density is the number $n=f c^*c$. Let the energy be $E=\epsilon n+\tfrac12Un^2$, so that the Kohn-Sham operator is $H=dE/dn=\epsilon+Un$. Treating $c$ and $c^*$ as independent, $\partial E/\partial c^*=(dE/dn)(\partial n/\partial c^*)=fHc$, and (\ref{tdks}) multiplied by $f$ becomes $if\dot c=\partial E/\partial c^*$. Define real $q,p$ by
\begin{equation}
c=\frac{q+ip}{\sqrt{2f}},\qquad q=\sqrt{\tfrac f2}\,(c+c^*),\qquad p=-i\sqrt{\tfrac f2}\,(c-c^*). \label{qp}
\end{equation}
Then $\partial q/\partial c^*=\sqrt{f/2}$ and $\partial p/\partial c^*=i\sqrt{f/2}$, so $\partial/\partial c^*=\sqrt{f/2}\,(\partial_q+i\partial_p)$. On the left, $if\dot c=\sqrt{f/2}\,(i\dot q-\dot p)$ because $f/\sqrt{2f}=\sqrt{f/2}$. The common factor cancels:
\begin{equation}
-\dot p+i\dot q=\partial_qE+i\,\partial_pE .
\end{equation}
Since $E$ is real, the imaginary part gives $\dot q=\partial_pE$ and the real part gives $\dot p=-\partial_qE$. The scale $\sqrt{2f}$ in (\ref{qp}) is the one that leaves no factor in these equations.

The model is solved exactly. Put $q=r\cos\theta$, $p=-r\sin\theta$, so that $c\propto e^{-i\theta}$ and $n=r^2/2$. Equation (\ref{tdks}) gives $\dot n=0$ and $\dot\theta=\epsilon+Un$. The area element is $dq\wedge dp=-r\,dr\wedge d\theta=d\theta\wedge dn$. Two neighbouring solutions separate as
\begin{equation}
\delta\theta(T)=\delta\theta(0)+UT\,\delta n(0),\qquad \delta n(T)=\delta n(0). \label{shear}
\end{equation}
This shear has determinant one, so area is conserved, while the squared length $\delta q^2+\delta p^2=2n\,\delta\theta^2+\delta n^2/2n$ grows without bound at large $T$ whenever $U\,\delta n(0)\neq0$. The expectation value $nH=\epsilon n+Un^2$ would generate the rate $\epsilon+2Un$, which is wrong, so the Hamiltonian function is $E$.

\emph{Limit.} For $U\to0$ the shear vanishes, the flow is a rigid rotation that keeps lengths as well as areas, and $nH=E$. This is the linear Schr\"odinger equation.

\section{Many orbitals in an orthonormal basis}

Let $\phi_j=\sum_\mu c_{\mu j}\chi_\mu$ in a fixed, real, finite, orthonormal basis, and
\begin{equation}
D_{\mu\nu}=\sum_jf_jc_{\mu j}c^*_{\nu j},\qquad n(\mathbf r)=\sum_{\mu\nu}D_{\mu\nu}\chi_\mu\chi_\nu .
\end{equation}
The word adiabatic has to mean more than dependence on the present density only. The assumption used is that a twice differentiable $E_{xc}[n]$ exists with $v_{xc}(\mathbf r,t)=\delta E_{xc}/\delta n(\mathbf r)$ at $n(t)$. Define
\begin{equation}
E(t)=\mathrm{Tr}\,Dh(t)+E_H[n]+E_{xc}[n]+E_{nn},
\end{equation}
with $h$ the matrix of kinetic energy and external potential and $E_{nn}$ the constant nuclear repulsion. Because $\partial n/\partial D_{\mu\nu}=\chi_\mu\chi_\nu$,
\begin{equation}
\frac{\partial E}{\partial D_{\mu\nu}}=h_{\nu\mu}+\int\chi_\nu(v_H+v_{xc})\chi_\mu\,d^3r=H_{\nu\mu}.
\end{equation}
Only the second index of $D$ carries $c^*$, so $\partial D_{\mu\nu}/\partial c^*_{\lambda j}=f_jc_{\mu j}\delta_{\nu\lambda}$ and
\begin{equation}
\frac{\partial E}{\partial c^*_{\lambda j}}=f_j\sum_\mu H_{\lambda\mu}c_{\mu j}. \label{grad}
\end{equation}
Apply (\ref{qp}) to each coefficient with its own $f_j$ and collect all variables in $x=(q,p)$. The one-coefficient algebra holds for each pair, and (\ref{tdks}) is equivalent to
\begin{equation}
\dot x=J\nabla E,\qquad J=\begin{pmatrix}0&1\\-1&0\end{pmatrix},\qquad J^T=-J,\quad J^2=-1. \label{ham}
\end{equation}
The phase space is the set of all coefficient arrays; orthonormality was not used. When $E_{xc}$ is a quadrature sum on a fixed grid and $H$ is the derivative of that sum, as for an LDA or GGA matrix built from the same points and weights, (\ref{grad}) holds exactly for the discretised problem. The gradient of $\mathrm{Tr}\,DH$ contains, besides (\ref{grad}), the term $\mathrm{Tr}\,D\,\partial H/\partial c^*$, which vanishes without interaction but not in general; for one coefficient it is $fUnc$.

\emph{Limit.} One basis function and one orbital return the previous section, with $E_H+E_{xc}$ in place of $\tfrac12Un^2$.

\section{The conserved form}

For two displacements of the state define $\omega(\delta_1,\delta_2)=\delta_1^TJ\delta_2=\sum(\delta_1q\,\delta_2p-\delta_1p\,\delta_2q)$. For one coefficient,
\begin{equation}
\mathrm{Im}\,\delta_1c^*\delta_2c=\frac1{2f}\mathrm{Im}\,(\delta_1q-i\delta_1p)(\delta_2q+i\delta_2p)=\frac{\delta_1q\,\delta_2p-\delta_1p\,\delta_2q}{2f},
\end{equation}
and the sum over $\mu$ and $j$ gives
\begin{equation}
\omega(\delta_1,\delta_2)=2\sum_jf_j\,\mathrm{Im}\langle\delta_1\phi_j|\delta_2\phi_j\rangle. \label{omega}
\end{equation}
As a two-form, $dc\wedge dc^*=(dq+i\,dp)\wedge(dq-i\,dp)/2f=-(i/f)\,dq\wedge dp$, so $\omega=\sum dq\wedge dp=i\sum f_j\,dc_{\mu j}\wedge dc^*_{\mu j}$. Equation (\ref{ham}) reads $\omega(\dot x,\delta)=\nabla E^TJ^TJ\delta=\nabla E\cdot\delta$, since $J^TJ=1$.

Let $M(t)=\partial x(t)/\partial x(0)$ carry initial displacements to later ones. Differentiating (\ref{ham}) with respect to $x(0)$ gives $\dot M=\mathcal AM$ with $\mathcal A=J\mathcal H$, where $\mathcal H$ is the Hessian of $E$, symmetric because $E$ is twice differentiable. Then
\begin{align}
\frac d{dt}M^TJM&=M^T(\mathcal A^TJ+J\mathcal A)M,\\
\mathcal A^TJ+J\mathcal A&=\mathcal H^TJ^TJ+J^2\mathcal H=\mathcal H^T-\mathcal H=0. \label{gen}
\end{align}
With $M(0)=1$ this gives $M^TJM=J$: any two tangent vectors keep their $\omega$. Explicit time dependence of $h$ does not enter, because (\ref{gen}) holds at each instant. Also $\mathrm{tr}\,J\mathcal H=\mathrm{tr}\,(J\mathcal H)^T=-\mathrm{tr}\,\mathcal HJ=-\mathrm{tr}\,J\mathcal H=0$, and $d\ln\det M/dt=\mathrm{tr}\,\mathcal A$, so $\det M=1$, which is Liouville's theorem.

Form (\ref{omega}) is written with orbitals and so carries over to a fixed non-orthogonal basis with overlap $S$. Writing $C=S^{-1/2}c$ for the coefficients in that basis turns (\ref{tdks}) into $iS\dot C=H^{\rm AO}C$ with $H^{\rm AO}=S^{1/2}HS^{1/2}$, and $\delta_1c^\dagger\delta_2c=\delta_1C^\dagger S\,\delta_2C$. A basis that moves with the nuclei has $\dot S\neq0$ and extra coupling terms, and is outside this derivation.

The integrator question follows. The implicit midpoint rule is $x'=x+\Delta t\,J\nabla E(\tfrac12(x+x'))$. Its tangents obey $\delta'-\delta=\Delta t\,\mathcal Am$ with $m=\tfrac12(\delta+\delta')$. Expanding the bilinear form shows $\omega(\delta_1',\delta_2')-\omega(\delta_1,\delta_2)=\omega(\delta_1'-\delta_1,m_2)+\omega(m_1,\delta_2'-\delta_2)$, since the cross terms cancel, and the right side is $\Delta t\,m_1^T(\mathcal A^TJ+J\mathcal A)m_2$. It vanishes for any step by (\ref{gen}), provided the implicit equation is solved to convergence.

\emph{Limit.} Without interaction $H$ does not depend on $c$, each $\delta\phi_j$ evolves by the same unitary operator, and real and imaginary parts of every $\langle\delta_1\phi_j|\delta_2\phi_j\rangle$ are conserved separately. The interaction couples the orbitals, and the proof then covers only the weighted sum (\ref{omega}); for unequal occupations the weights cannot be pulled out as a common factor.

\section{The same result from the action}

For one coefficient,
\begin{equation}
if c^*\dot c=\tfrac i2(q-ip)(\dot q+i\dot p)=\tfrac i2(q\dot q+p\dot p)+\tfrac12(p\dot q-q\dot p).
\end{equation}
The real part is $\tfrac12(p\dot q-q\dot p)=p\dot q-\tfrac12\,d(pq)/dt$. Up to that end-point term the orbital action is $\mathcal S=\int_0^T(p\cdot\dot q-E)\,dt$. Vary it and integrate $p\cdot\delta\dot q$ by parts:
\begin{equation}
\delta\mathcal S=\big[p\cdot\delta q\big]_0^T+\int_0^T\big[(\dot q-\partial_pE)\cdot\delta p-(\dot p+\partial_qE)\cdot\delta q\big]dt .
\end{equation}
Stationarity for $\delta q(0)=\delta q(T)=0$ gives (\ref{ham}). On the family of solutions labelled by $x(0)$ the integral vanishes but the final state is not free to be held fixed, so $\partial_a\mathcal S=[p\cdot\partial_aq]_0^T$, where $\partial_a=\partial/\partial x_a(0)$. Differentiate with $\partial_b$ and subtract the expression with $a$ and $b$ exchanged. The terms $\partial_a\partial_b\mathcal S$ and $p\cdot\partial_a\partial_bq$ are symmetric and drop out, leaving
\begin{equation}
0=\big[\partial_aq\cdot\partial_bp-\partial_ap\cdot\partial_bq\big]_0^T=\big[\omega(\partial_ax,\partial_bx)\big]_0^T .
\end{equation}
The conservation of $\omega$ is carried entirely by the end-point term.

\emph{Limit.} In the one-coefficient model $p\,dq$ and $n\,d\theta$ differ by a total differential, since both have exterior derivative $-d\theta\wedge dn$. With the latter, $\mathcal S=T[n(\epsilon+Un)-E]=\tfrac12Un^2T$ and $\partial\mathcal S/\partial n=UnT$, which equals $[n\,\partial\theta/\partial n]_0^T$ from (\ref{shear}).

\section{Energy and overlaps}

Along (\ref{ham}), $dE/dt=\nabla E^TJ\nabla E+\partial_tE$. The first term vanishes because $J$ is antisymmetric, so
\begin{equation}
\frac{dE}{dt}=\mathrm{Tr}\,D\dot h=\int n\,\partial_tv_{\rm ext}\,d^3r. \label{work}
\end{equation}
In a static field $E$ is the quantity to monitor, and under a drive it is $E$ minus the integrated work. Its constancy is necessary for a small enough step but not sufficient: without interaction $E$ is quadratic in $x$, so the midpoint rule gives $E(x')-E(x)=\nabla E\cdot(x'-x)=\Delta t\,\nabla E^TJ\nabla E=0$, with $\nabla E$ taken at the midpoint, for any step and whatever the phase error.

In terms of $a_j=\sqrt{f_j}\,c_j$ the density matrix is $D=aa^\dagger$, unchanged by $a\to aU$ for unitary $U$. The function $G=\sum\Lambda_{ij}a_i^\dagger a_j$ with Hermitian $\Lambda$ generates $i\dot a_i=\sum_j\Lambda_{ij}a_j$, which is such a mixing, so $\nabla E^TJ\nabla G=0$. By antisymmetry $dG/dt=\nabla G^TJ\nabla E=0$ for every $\Lambda$, and all overlaps $c_i^\dagger c_j$ are conserved. There is also a direct proof, $d(c_i^\dagger c_j)/dt=ic_i^\dagger H^\dagger c_j-ic_i^\dagger Hc_j=0$, which needs only a Hermitian $H$. Conserved norms therefore say nothing about whether the flow is Hamiltonian.

\section{Where it fails: kernels without symmetry, and memory}

Let $v[n](\mathbf r)$ be any real potential fixed by the present density. Holding $H$ frozen, $\mathrm{Tr}\,DH$ has gradient (\ref{grad}), so (\ref{tdks}) still reads $\dot x=J\gamma$ with $\gamma_a=\mathrm{Tr}\,H\,\partial_aD$, where now $\partial_a=\partial/\partial x_a$. Its Jacobian is
\begin{align}
\partial_b\gamma_a&=\mathrm{Tr}\,H\,\partial_a\partial_bD+P_{ab},\\
P_{ab}&=\iint\partial_an(\mathbf r)\,k(\mathbf r,\mathbf r')\,\partial_bn(\mathbf r')\,d^3r\,d^3r',\qquad k=\frac{\delta v(\mathbf r)}{\delta n(\mathbf r')}.
\end{align}
The first term is symmetric in $a,b$. Repeating (\ref{gen}) with $\partial_b\gamma_a$ in place of $\mathcal H_{ab}$ gives
\begin{equation}
(\mathcal A^TJ+J\mathcal A)_{ab}=P_{ba}-P_{ab}. \label{defect}
\end{equation}
Since $M$ is invertible, $\omega$ is conserved exactly when the kernel, projected on the density changes the basis can produce, is symmetric. If that holds everywhere, $\gamma$ has no curl on a vector space and is the gradient of an energy.

\emph{Limit.} A potential $v(n(\mathbf r))$ has $k=v'(n)\,\delta(\mathbf r-\mathbf r')$, which is symmetric, and its energy density is $\int^nv\,dn'$. A potential $v(n,\nabla n)$ has $\delta v=v_n\delta n+\mathbf b\cdot\nabla\delta n$ with $\mathbf b=\partial v/\partial\nabla n$, and $P_{ab}-P_{ba}=\int\mathbf b\cdot(\partial_an\nabla\partial_bn-\partial_bn\nabla\partial_an)\,d^3r$, which nothing forces to vanish. The LB94 potential is of this kind:
\begin{equation}
v=v_{xc}^{\rm LDA}-\frac{\beta\,n_\sigma^{1/3}s^2}{1+3\beta s\,\mathrm{arsinh}\,s},\qquad s=\frac{|\nabla n_\sigma|}{n_\sigma^{4/3}},\quad n_\sigma=\frac n2,\quad\beta=0.05 .
\end{equation}

If a potential is the derivative of a space-time functional, $v(\mathbf rt)=\delta\mathcal S_{xc}/\delta n(\mathbf rt)$, its kernel is symmetric under $(\mathbf rt)\leftrightarrow(\mathbf r't')$. Causality makes the kernel vanish for $t'>t$, symmetry then makes it vanish for $t'<t$, and only $t=t'$ remains. The adiabatic choice $\mathcal S_{xc}=\int E_{xc}\,dt$ has kernel $k(\mathbf r,\mathbf r')\,\delta(t-t')$ and meets both demands. With memory, $\dot x$ is no function of $x$ alone, and the derivation fails at (\ref{ham}). A model that isolates this adds $v=g\,y\,z$, with $\tau\dot y=d-y$, $d=\int zn\,d^3r$ and $y(0)=d(0)$. For $\tau\to0$ it becomes $v=g\,d\,z$, the derivative of the energy $\tfrac12gd^2$, with symmetric kernel $gzz'$.

\section{The limit of small oscillations}

Take one doubly occupied real ground-state orbital $\phi_0$, with $f=2$ and eigenvalue $\epsilon_0$. The substitution $c=e^{-i\epsilon_0t}\tilde c$ replaces $H$ by $H-\epsilon_0$, generated by $K=E-\epsilon_0fc^\dagger c=E-\tfrac12\epsilon_0|x|^2$, and the ground state $x_0$ is a fixed point. Displace along the virtual eigenorbitals $\phi_a$ by $(q_a+ip_a)/2$:
\begin{equation}
n=2\phi_0^2+2\phi_0\sum_aq_a\phi_a+\tfrac12\sum_{ab}(q_aq_b+p_ap_b)\phi_a\phi_b .
\end{equation}
To second order $\delta E=\mathrm{Tr}\,H\,\delta D+\tfrac12\iint\delta n\,k\,\delta n$. The linear term vanishes as $H_{0a}=0$, the quadratic part of the trace is $\tfrac12\sum\epsilon_a(q_a^2+p_a^2)$, and the kernel term is $2\sum q_aq_bk_{ab}$ with $k_{ab}=\iint\phi_a\phi_0\,k\,\phi_b\phi_0$. With $\Delta_a=\epsilon_a-\epsilon_0$, the Hessian blocks are
\begin{equation}
K_{qq}=\Delta+4k=A+B,\qquad K_{pp}=\Delta=A-B,\qquad K_{qp}=0,
\end{equation}
where $A=\Delta+2k$ and $B=2k$ are the singlet matrices of linear-response TDDFT for a functional without exact exchange. The $p_0$ row of the Hessian vanishes, because $p_0$ changes $n$ only at second order and $H_{00}-\epsilon_0=H_{0a}=0$. Hence $\delta\dot q_0=0$, an oscillating mode has $\delta q_0=0$, and $\dot q=K_{pp}p$, $\dot p=-K_{qq}q$ give $\ddot q=-(A-B)(A+B)q$, the Casida equation, with eigenvalues $\pm i\Omega$ of $J\,\mathrm{Hess}K$.

One pair is left. A phase rotation of $x_0$ is again a fixed point, so $\mathrm{Hess}K\,Jx_0=0$. Stationary states of other norm $N$ obey $\nabla E(x_N)=\epsilon_Nx_N$; differentiating in $N$ gives $\mathrm{Hess}K\,x'=\epsilon'x_0$, so $J\,\mathrm{Hess}K$ maps $x'$ to $\epsilon'Jx_0$ and that to zero. This Jordan block is the shear (\ref{shear}).

\section{H$_2$ in numbers}

The system is H$_2$ at $R=1.4$ bohr, with Slater exchange and VWN5 correlation in the 6-31G basis, L\"owdin-orthogonalised. Four functions and one orbital give eight real dimensions. The atomic grids have 40 radial and 50 angular points. The ground-state energy is $-1.13265$ Ha, $2.2\times10^{-5}$ Ha above that on a 75 by 302 grid. Digits below serve the arithmetic; four $s$ functions do not describe the real spectrum to that precision.

The orbital energies are $-0.376830$ ($\sigma_g$), $0.077768$ ($\sigma_u$), $0.556576$ ($\sigma_g$) and $1.076875$ Ha ($\sigma_u$). The Hessian of $K$, from second differences of the energy alone, has diagonal $K_{pp}=0.45460,\ 0.93341,\ 1.45371$ Ha, the first being $0.077768+0.376830$, and $K_{qq}=0.65924,\ 1.17117,\ 1.68480$ Ha. The frequencies from $J\,\mathrm{Hess}K$ are $0.53207$, $1.04555$ and $1.57028$ Ha, or $14.48$, $28.45$ and $42.73$ eV. Parity decouples the $\sigma_g$ mode, and $\sqrt{1.17117\times0.93341}=1.04555$ Ha. The lower $\sigma_u$ diagonal estimate $\sqrt{0.65924\times0.45460}=0.54744$ Ha lies above $0.53207$ Ha, as it must, because $\Omega^2$ are eigenvalues of the symmetric matrix $\Delta^{1/2}(A+B)\Delta^{1/2}$ and the lowest cannot exceed a diagonal element. The trace of the $\sigma_u$ block is $0.2997+2.4492=2.7489$ Ha$^2$, and $0.53207^2+1.57028^2=2.7489$ Ha$^2$. The zero pair appears at modulus $3.2\times10^{-4}$ Ha; an error $\eta$ in a Jordan block moves its eigenvalues in proportion to $\sqrt\eta$, so a small differencing error is magnified.

Now apply $e^{-i\kappa Z}$, with $Z$ the matrix of $z$ and $\kappa=0.1$ bohr$^{-1}$. To first order $p_a=-2\kappa z_{a0}$, and the norm is unchanged, so the gain is $\tfrac12p^TK_{pp}p=2\kappa^2\sum_a\Delta_az_{a0}^2$ at leading order. In a complete basis the Thomas-Reiche-Kuhn sum rule $2\sum\Delta_az_{a0}^2=1$ makes this $\kappa^2=0.0100$ Ha. The computed gain is $0.0103$ Ha ($0.28$ eV), 3\% above that value. In a complete basis $e^{-i\kappa z}$ leaves the density unchanged and adds exactly $\kappa^2/2$ of kinetic energy per electron to a real orbital, so the gain would be $\kappa^2$ at all orders and the whole excess comes from the finite basis.

Equation (\ref{tdks}) was integrated by fourth-order Runge-Kutta with step $0.05$ to $T=3$ a.u. ($0.0726$ fs), and $M$ was formed by central differences of $10^{-4}$ in $x(0)$. Over the run $E$ varies by $1.4\times10^{-10}$ Ha and $\mathrm{Tr}\,DH$ by $0.0067$ Ha. Let $\delta_1,\delta_2$ be unit displacements in $q$ and $p$ along the lower $\sigma_u$ orbital, so $\omega(0)=1$. The defect is the largest element of $|M^TJM-J|$, on the scale of the unit entries of $J$; the dipole models use $g=0.1$ Ha/bohr$^2$.
\begin{center}
\begin{tabular}{lccc}
potential & defect & $\det M$ & $\omega(T)$\\
ALDA & $1\times10^{-7}$ & 1.000 & 1.000\\
ALDA $+\,g\,d\,z$ & $1\times10^{-7}$ & 1.000 & 1.000\\
LB94 & 0.18 & 0.997 & 1.036\\
ALDA $+\,g\,y\,z$, $\tau=1$ & 0.14 & 1.384 & 1.363
\end{tabular}
\end{center}
The defect of $10^{-7}$ is the residue of a method that is not symplectic and of the differencing. The orbital norm drifts by $10^{-9}$ or less in all four runs. For LB94 the determinant is within $0.4\%$ of one while the defect is $0.18$, so volume is a weak indicator here.

The memory model expands phase space, where one might expect damping. The sign follows from one mode at first order in $g$. The dipole is $d=2z_{a0}q$, so $\dot p=-K_{qq}q-2gz_{a0}y$ and $\ddot d=-\Omega^2d-\lambda y$ with $\lambda=4gz_{a0}^2K_{pp}>0$. In steady oscillation $d\propto e^{i\Omega t}$, $y=d/(1+i\Omega\tau)=(d-\tau\dot d)/(1+\Omega^2\tau^2)$. The force $-\lambda y$ then contains $+\lambda\tau\dot d/(1+\Omega^2\tau^2)$: a delayed restoring force pushes along the velocity, and it would damp for $g<0$. This fixes the sign only, since $T$ is just three times $\tau$.

Tangent lengths in ALDA change to $|M\delta_1|^2=1.348$ and $|M\delta_2|^2=1.019$. A single uncoupled mode, with phase $0.54744\times3=1.642$ and ratio $0.65924/0.45460=1.450$, would give $0.005+1.450\times0.995=1.45$ and $0.005+0.995/1.450=0.69$. The second estimate misses badly. The estimate leaves out the coupling to the upper $\sigma_u$ mode and the displacement of the kicked state from the fixed point; the discrepancy was not analysed further.

The occupation weights show up in a state with $f=(1.5,\,0.5)$ and two random normalised complex orbitals of overlap modulus $0.638$, driven by $v=0.05\sin(0.5t)\,z$ in atomic units with the same step and $T$. The defect of the weighted form is $2.7\times10^{-7}$, and that of the form with $f_j$ removed from (\ref{omega}) is $1.79$. The energy rises by $0.011175$ Ha, and Simpson integration of the power in (\ref{work}) gives $0.011175$ Ha.
